# How a missing plane loads a surface: limits and scaling

**Student:** A surface plane has lost neighbours that pulled it outward. So the first spacing must shrink.

**Lecturer:** Count the forces across that spacing first. Take flat planes with bulk spacing $d$ and let $n=1,2,\dots$ number the spacings from the surface inward. Planes move along the normal, and lateral dimensions stay fixed. First-neighbour planes have energy $V_1$ per area and second-neighbour planes $V_2$; there are no further couplings. Define

$$f_1=V_1'(d),\quad f_2=V_2'(2d),\quad k_1=V_1''(d),\quad k_2=V_2''(2d).$$

A positive $f$ means attraction. In the bulk, each spacing is spanned by one first-neighbour bond and two second-neighbour bonds, so zero stress requires $f_1+2f_2=0$.

**Student:** And at the surface?

**Lecturer:** The first spacing is spanned by one first-neighbour bond and one second-neighbour bond. The sum is $f_1+f_2=-f_2$. If second neighbours attract, $f_2>0$, what remains is a net push of size $f_2$ that opens the spacing. The lost bond was helping to hold it closed.

**Student:** That's the load. How far does the spacing open?

**Lecturer:** Let $e_n$ be the change of spacing $n$, positive for expansion. To second order, the energy per area is, up to a constant,

$$E=\sum_{n\ge1}\Big[f_1e_n+\tfrac12k_1e_n^2+f_2(e_n+e_{n+1})+\tfrac12k_2(e_n+e_{n+1})^2\Big].$$

Setting its derivatives to zero gives

$$k_1e_1+k_2(e_1+e_2)=f_2,$$
$$k_1e_n+k_2(e_{n-1}+2e_n+e_{n+1})=0\quad(n\ge2).$$

The load acts on the first spacing; the deeper ones respond through $k_2$.

## Dimensional analysis

**Student:** Before solving, what can the answer depend on?

**Lecturer:** $f_2$ is a pressure, and $k_1,k_2$ are pressures per length. The harmonic equations contain no other dimensional quantity, and they are linear in $f_2$. Hence

$$e_1=\frac{f_2}{k_1}\,\Phi(\kappa),\qquad \kappa=\frac{k_2}{k_1}.$$

The spacing $d$ enters when we quote a relative strain $e_1/d$.

**Student:** May $\kappa$ take any value?

**Lecturer:** We need a stable crystal. Let $K=k_1+4k_2$, the stiffness against equal strain of all spacings, and require $k_1>0$ and $K>0$. Since $0\le(e_n+e_{n+1})^2\le2(e_n^2+e_{n+1}^2)$, the quadratic energy is then at least $\tfrac12\min(k_1,K)\sum e_n^2$. So $\kappa>-1/4$.

For $k_2\neq0$, insert $e_n=e_1\lambda^{n-1}$ into the deeper equations:

$$\lambda+\frac1\lambda=-2-\frac{k_1}{k_2}.$$

The two roots are reciprocal, and decay selects $|\lambda|<1$. Now

$$\left(\frac{1-\lambda}{1+\lambda}\right)^2=\frac{\lambda+1/\lambda-2}{\lambda+1/\lambda+2}=1+4\kappa=\frac{K}{k_1}.$$

With $s=\sqrt{K/k_1}$ this becomes

$$\lambda=\frac{1-s}{1+s}.$$

Put $e_2=\lambda e_1$ into the surface equation. Because $k_2=k_1(s^2-1)/4$ and $1+\lambda=2/(1+s)$,

$$e_1=\frac{2f_2}{k_1(1+s)},\qquad S=\sum_{n\ge1}e_n=\frac{e_1}{1-\lambda}=\frac{f_2}{\sqrt{k_1K}}.$$

At $k_2=0$ the deeper equations give $e_n=0$ for $n\ge2$, in agreement with $\lambda=0$.

**Student:** So the sign of $k_2$ doesn't decide whether the surface expands?

**Lecturer:** Right. The sign of $e_1$ is that of $f_2$. The sign of $k_2$ sets the pattern below: $k_2<0$ gives $s<1$ and a monotonic decay, while $k_2>0$ gives $s>1$ and alternating strains.

## The three coupling regimes

**Student:** Surely a soft crystal has a huge first-layer expansion. Let $K\to0$.

**Lecturer:** At fixed $k_1$ and $f_2$, $e_1$ tends to $2f_2/k_1$, twice its value without second-neighbour stiffness. What diverges is the total displacement $S$, because the strain reaches deeper. Expanding the solution gives:

| Regime | $k_1e_1/f_2$ | $\lambda$ | $k_1S/f_2$ |
|---|---|---|---|
| weak coupling, $\kappa\to0$ | $1-\kappa$ | $-\kappa+2\kappa^2$ | $1-2\kappa$ |
| soft bulk, $s\to0$ | $2(1-s)$ | $1-2s$ | $1/s$ |
| strong positive coupling, $\kappa\to\infty$ | $\kappa^{-1/2}(1-\tfrac12\kappa^{-1/2})$ | $-1+\kappa^{-1/2}$ | $\tfrac12\kappa^{-1/2}(1-\tfrac18\kappa^{-1})$ |

Each entry shows the leading term and its first correction, except $1/s$, which has no correction.

**Student:** I'd have estimated the total from elasticity as $f_2/K$.

**Lecturer:** That would be the strain of one spacing if every spacing carried the load $f_2$. Here one spacing carries it. The ratio of the true total to your estimate is $S/(f_2/K)=s$, so for a soft bulk your estimate has the wrong power: $K^{-1}$ instead of $K^{-1/2}$.

**Student:** How deep does the strain reach?

**Lecturer:** Write $|\lambda|^n=e^{-n/\xi}$, with $\xi$ counted in spacings. Then

$$\frac1\xi=\ln\left|\frac{1+s}{1-s}\right|.$$

The limits are

- weak coupling: $1/\xi=\ln(1/|\kappa|)+2\kappa+\dots$
- soft bulk: $\xi=\dfrac1{2s}\left(1-\dfrac{s^2}{3}+\dots\right)$
- strong positive coupling: $\xi=\sqrt\kappa\left(1+\dfrac1{24\kappa}+\dots\right)$

## Where the crossovers lie

**Student:** "Weak" and "strong" are just words until you give me a boundary.

**Lecturer:** Define it by $\xi=1$. For $s<1$ this means $s=\tanh\tfrac12$, and for $s>1$ it means $s=\coth\tfrac12$. Since $\kappa=(s^2-1)/4$,

$$\kappa_-=-\frac{1}{4\cosh^2(1/2)},\qquad \kappa_+=\frac{1}{4\sinh^2(1/2)}.$$

These are −0.197 and 0.921. Between them the strain falls by more than a factor $e$ per spacing.

**Student:** Does the amplitude change over at the same place?

**Lecturer:** Close to it on the positive side. The leading forms $f_2/k_1$ and $f_2/\sqrt{k_1k_2}$ meet at $\kappa=1$. There both give $k_1e_1/f_2=1$, whereas the full solution gives 0.618.

## The load as a second parameter

**Student:** Everything is linear in $f_2$. Double the load, double the expansion, forever?

**Lecturer:** Not once the bond softens on stretching. Set $k_2=0$, keep $f_2$ constant and add the cubic term of $V_1$, with $g=-V_1'''(d)>0$. The balance is

$$k_1e_1-\tfrac12ge_1^2=f_2.$$

A new dimensionless group appears, $p=2gf_2/k_1^2$. The stable root is

$$e_1=\frac{f_2}{k_1}\,\frac{2}{1+\sqrt{1-p}}.$$

For small $p$ the factor is $1+p/4+\dots$; for $p\to1$ it is $2(1-\sqrt{1-p}+\dots)$. The crossover is $p=1$. Beyond it, the largest restoring force $k_1^2/(2g)$ is smaller than $f_2$, and this cubic model has no equilibrium spacing.

## A Lennard-Jones fit for Au(111)

**Student:** Now give me gold.

**Lecturer:** I'll give you a Lennard-Jones model fitted to one gold modulus. Take $\phi(r)=4\varepsilon[(\sigma/r)^{12}-(\sigma/r)^6]$ and assume that each plane is smeared into a uniform sheet with $\nu$ atoms per area. Integrating over the sheet gives

$$U(z)=B\left[\frac25\left(\frac\sigma z\right)^{10}-\left(\frac\sigma z\right)^4\right],\qquad B=2\pi\nu^2\varepsilon\sigma^2.$$

We use $V_1=V_2=U$ and keep first and second planes. With $x=\sigma/d$, the condition $U'(d)+2U'(2d)=0$ yields

$$x^6=\frac{1+2^{-4}}{1+2^{-10}},$$

so $x=$ 1.010. The second plane sits at $2d>\sigma$, where $U'>0$: it attracts.

**Student:** And where does gold come in?

**Lecturer:** Through the modulus for strain along [111] at fixed lateral dimensions,

$$C_L=\frac{C_{11}+2C_{12}+4C_{44}}3.$$

The room-temperature values compiled by Blaschke are 192.44, 162.98 and 42 GPa, which give $C_L=$ 229 GPa. Comparing energies per volume gives $Kd=C_L$. For an assumed spacing $d=$ 0.24 nm, the fit has $B=$ 2.07 J/m².

**Student:** Then a stiffer metal would relax less.

**Lecturer:** Within this model, no. $B$ multiplies $f_2$, $k_1$ and $k_2$ alike, so it cancels from $e_1$. The ratio $e_1/d$ is a pure number set by the potential's exponents and by our cutoff at second planes. Doubling $C_L$ doubles the load and leaves the strain unchanged.

| Model quantity | Value |
|---|---|
| load $f_2$ | 1.10 GPa |
| $\kappa=k_2/k_1$ | −0.0113 |
| $\lambda=e_2/e_1$ | 0.0115 |
| $\xi$ | 0.224 spacings |
| harmonic $e_1/d$ | 0.466 % |
| harmonic $e_1$ | 0.00112 nm |
| harmonic $S/d$ | 0.471 % |
| load parameter $p$ | 0.152 |

So the first spacing expands and the strains decay monotonically, since $k_2<0$. The size of $\kappa$ is less than a tenth of $|\kappa_-|$, which puts the model in the weak-coupling regime.

**Student:** Then the correction to worry about is $-\kappa$?

**Lecturer:** Compare the two. The coupling correction to $k_1e_1/f_2$ is $-\kappa=$ 0.0113; the load correction is $p/4=$ 0.0380. The second is larger. To first order in both,

$$\frac{e_1}{d}\approx\frac{f_2}{k_1d}\left(1-\kappa+\frac p4\right),$$

which gives 0.483 %. Solving the full force balance $U'(d_1)+U'(d_1+d)=0$ for the first spacing $d_1$, with deeper spacings held at $d$, gives 0.485 %.

**Student:** So gold's (111) surface expands by that much.

**Lecturer:** You've moved from the model to the metal. A cubic crystal of central pair forces, at zero stress and with every atom at rest at an inversion centre, must obey $C_{12}=C_{44}$. The compiled values have the ratio $C_{12}/C_{44}=$ 3.88. No such static pair model can reproduce both, so matching $C_L$ doesn't turn the model's expansion into a prediction for gold. What carries over to any stable crystal meeting our planar premises is the harmonic scaling: $f_2$ sets the direction, and $k_2/k_1$ sets the depth and pattern.